# Uncertainty of the Hafnia–Silicon Conduction Offset: Limits and First Corrections: verification in Python

```python
# Result under test: conduction offset C = G - S - V, with standard uncertainty
# u_C = sqrt(u_G^2 + u_V^2) for independent errors in G and V.
# G: hafnia gap, S: silicon gap (exact), V: valence offset (positive when the
# hafnia valence edge lies below the silicon one). Energies in eV, lengths in nm.
# Further checks: flat errors, a shared edge reading, exciton binding, and
# the shift of depth-averaged photoemission levels by electric fields.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.stats import norm

gap_ox, u_gap = 5.70, 0.10
offset_v, u_v = 2.75, 0.08
gap_si = 1.12


def conduction_offset(gap, valence):
    return gap - gap_si - valence


offset_c = conduction_offset(gap_ox, offset_v)
u_c = np.hypot(u_gap, u_v)

# Band edges placed on one scale with an arbitrary zero
si_valence = -5.0
ox_valence = si_valence - offset_v
ox_conduction = ox_valence + gap_ox
si_conduction = si_valence + gap_si
assert abs((ox_conduction - si_conduction) - offset_c) < 1e-12


def midpoint_grid(half_width, n=1000):
    return (np.arange(n) + 0.5) * 2 * half_width / n - half_width


def joint_moments(err_gap, w_gap, err_v, w_v):
    """Mean and standard deviation of C by a sum over all error pairs."""
    weight = np.outer(w_gap, w_v)
    weight /= weight.sum()
    values = conduction_offset(gap_ox + err_gap[:, None],
                               offset_v + err_v[None, :])
    mean = np.sum(weight * values)
    return mean, np.sqrt(np.sum(weight * (values - mean) ** 2))


# Normal errors
eg, ev = midpoint_grid(8 * u_gap), midpoint_grid(8 * u_v)
mean_normal, std_normal = joint_moments(
    eg, np.exp(-eg**2 / (2 * u_gap**2)), ev, np.exp(-ev**2 / (2 * u_v**2)))
assert abs(mean_normal - offset_c) < 1e-9
assert abs(std_normal - u_c) < 1e-7

# Flat errors: the quoted +/- values read as hard limits
eg, ev = midpoint_grid(u_gap), midpoint_grid(u_v)
mean_flat, std_flat = joint_moments(eg, np.ones_like(eg), ev, np.ones_like(ev))
u_flat = np.sqrt((u_gap**2 + u_v**2) / 3)
assert abs(mean_flat - offset_c) < 1e-9
assert abs(std_flat - u_flat) < 1e-6
corners = [conduction_offset(gap_ox + a * u_gap, offset_v + b * u_v)
           for a in (-1, 1) for b in (-1, 1)]
extreme = max(abs(c - offset_c) for c in corners)
assert abs(extreme - (u_gap + u_v)) < 1e-12


# Coverage by integration over the gap error
def coverage(half_width):
    def integrand(e):
        inside = norm.cdf((e + half_width) / u_v) - norm.cdf((e - half_width) / u_v)
        return norm.pdf(e, scale=u_gap) * inside
    return quad(integrand, -9 * u_gap, 9 * u_gap, limit=200)[0]


half_95 = norm.ppf(0.975) * u_c
cover_one = coverage(u_c)
cover_95 = coverage(half_95)
assert abs(cover_one - (norm.cdf(1) - norm.cdf(-1))) < 1e-7
assert abs(cover_95 - 0.95) < 1e-7

# One hafnia valence-edge reading used in both the gap and the valence offset
u_edge = 0.05
u_ox_cond = np.sqrt(u_gap**2 - u_edge**2)
u_si_val = np.sqrt(u_v**2 - u_edge**2)
readings = []
for a, b, c in itertools.product((-1, 1), repeat=3):
    read_ox_v = ox_valence + a * u_edge
    read_ox_c = ox_conduction + b * u_ox_cond
    read_si_v = si_valence + c * u_si_val
    readings.append((read_ox_c - read_ox_v, read_si_v - read_ox_v))
readings = np.array(readings)
std_shared = np.std(conduction_offset(readings[:, 0], readings[:, 1]))
u_shared = np.sqrt(u_gap**2 + u_v**2 - 2 * u_edge**2)
correlation = np.corrcoef(readings.T)[0, 1]
assert abs(std_shared - u_shared) < 1e-12
assert abs(correlation - u_edge**2 / (u_gap * u_v)) < 1e-12

# Variance shares and the gain from a better measurement
share_gap = u_gap**2 / u_c**2
share_v = u_v**2 / u_c**2
u_half_gap = np.hypot(u_gap / 2, u_v)
u_half_v = np.hypot(u_gap, u_v / 2)
u_si_trial = 0.01
u_with_si = np.sqrt(u_c**2 + u_si_trial**2)

# Exciton binding, rough model parameters for hafnia
mass_red, eps_electronic, eps_static = 0.3, 4.0, 20.0
rydberg = const.value("Rydberg constant times hc in eV")
kinetic = const.hbar**2 / (2 * mass_red * const.m_e) / const.e * 1e18
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9


def exciton_radius(eps):
    return 2 * kinetic * eps / coulomb


def exciton_numeric(eps, n=4000):
    """Lowest s state of the screened Coulomb problem by finite differences."""
    step = 20 * exciton_radius(eps) / (n + 1)
    r = step * np.arange(1, n + 1)
    diagonal = 2 * kinetic / step**2 - coulomb / (eps * r)
    side = np.full(n - 1, -kinetic / step**2)
    return -eigh_tridiagonal(diagonal, side, eigvals_only=True,
                             select="i", select_range=(0, 0))[0]


binding = {}
for eps in (eps_electronic, eps_static):
    binding[eps] = rydberg * mass_red / eps**2
    assert abs(exciton_numeric(eps) / binding[eps] - 1) < 1e-3

# Field shift of depth-averaged levels; z points outward, interface at z = 0
thickness, attenuation = 3.0, 2.0
field_ox_mv = 0.2
eps_si = 11.7
field_si_mv = field_ox_mv * eps_static / eps_si
field_ox, field_si = 0.1 * field_ox_mv, 0.1 * field_si_mv  # V/nm


def weighted_mean(level, weight, low, high):
    top = quad(lambda z: level(z) * weight(z), low, high, limit=200)[0]
    return top / quad(weight, low, high, limit=200)[0]


mean_si = weighted_mean(lambda z: field_si * z,
                        lambda z: np.exp(z / attenuation), -40 * attenuation, 0)
mean_ox = weighted_mean(lambda z: -offset_v + field_ox * z,
                        lambda z: np.exp((z - thickness) / attenuation), 0, thickness)
apparent_v = mean_si - mean_ox
mean_distance = (thickness - attenuation
                 + thickness / np.expm1(thickness / attenuation))
shift_si = field_si * attenuation
shift_ox = field_ox * mean_distance
shift_field = shift_si + shift_ox
assert abs((offset_v - apparent_v) - shift_field) < 1e-7

# Heating at fixed valence offset: rough gap laws
t_room, t_use = 300.0, 400.0


def silicon_gap(t):
    return 1.170 - 4.73e-4 * t**2 / (t + 636.0)


heat_si = silicon_gap(t_room) - silicon_gap(t_use)
slope_ox = -0.3e-3
heat_ox = slope_ox * (t_use - t_room)

barrier_goal = 1.0
margin = (offset_c - barrier_goal) / u_c

print(f"Hafnia gap: {gap_ox:.2f} +/- {u_gap:.2f} eV")
print(f"Valence offset: {offset_v:.2f} +/- {u_v:.2f} eV")
print(f"Silicon gap, taken as exact: {gap_si:.2f} eV")
print(f"Hafnia conduction edge above Si valence edge: {gap_ox - offset_v:.2f} eV")
print(f"Conduction offset: {offset_c:.2f} eV")
print(f"Gap variance: {u_gap**2:.4f} eV^2")
print(f"Valence-offset variance: {u_v**2:.4f} eV^2")
print(f"Sum of variances: {u_c**2:.4f} eV^2")
print(f"Combined standard uncertainty: {u_c:.4f} eV")
print(f"Rounded result: {offset_c:.2f} +/- {u_c:.2f} eV")
print(f"Joint sum, normal errors: mean {mean_normal:.4f}, std {std_normal:.4f} eV")
print(f"Variance share of gap: {100 * share_gap:.1f} %")
print(f"Variance share of valence offset: {100 * share_v:.1f} %")
print(f"Uncertainty if gap error is halved: {u_half_gap:.3f} eV")
print(f"Uncertainty if valence error is halved: {u_half_v:.3f} eV")
print(f"Normal coverage of one standard uncertainty: {100 * cover_one:.1f} %")
print(f"Half-width for 95 % normal coverage: {half_95:.3f} eV")
print(f"95 % interval: {offset_c - half_95:.2f} to {offset_c + half_95:.2f} eV")
print(f"Flat errors, standard uncertainty: {std_flat:.4f} eV")
print(f"Hard limits, extreme error: {extreme:.2f} eV")
print(f"Shared edge-reading error, assumed: {u_edge:.2f} eV")
print(f"Resulting correlation of gap and valence offset: {correlation:.3f}")
print(f"Uncertainty with shared edge: {std_shared:.3f} eV")
print(f"Trial silicon-gap uncertainty: {u_si_trial:.2f} eV")
print(f"Combined uncertainty including it: {u_with_si:.4f} eV")
print(f"Exciton reduced mass, rough: {mass_red:.1f} electron masses")
print(f"Hafnia permittivity, rough: electronic {eps_electronic:.0f}, static {eps_static:.0f}")
print(f"Exciton binding, electronic screening: {binding[eps_electronic]:.3f} eV")
print(f"Exciton binding, static screening: {binding[eps_static]:.3f} eV")
print(f"Exciton radius, electronic screening: {exciton_radius(eps_electronic):.2f} nm")
print(f"Exciton radius, static screening: {exciton_radius(eps_static):.2f} nm")
print(f"Film thickness: {thickness:.1f} nm; attenuation length: {attenuation:.1f} nm")
print(f"Silicon relative permittivity: {eps_si:.1f}")
print(f"Oxide field, assumed: {field_ox_mv:.2f} MV/cm")
print(f"Silicon field from continuity: {field_si_mv:.2f} MV/cm")
print(f"Mean film distance from interface: {mean_distance:.2f} nm")
print(f"Level shift from film field: {shift_ox:.3f} eV")
print(f"Level shift from silicon field: {shift_si:.3f} eV")
print(f"Apparent valence offset, outward field: {apparent_v:.3f} eV")
print(f"Total error in valence offset: {apparent_v - offset_v:+.3f} eV")
print(f"Heating range: {t_room:.0f} to {t_use:.0f} K")
print(f"Change of C from silicon gap on heating: {heat_si:+.3f} eV")
print(f"Hafnia gap slope, assumed: {1000 * slope_ox:.1f} meV/K")
print(f"Change of C from hafnia gap on heating: {heat_ox:+.3f} eV")
print(f"Rough barrier wanted against leakage: {barrier_goal:.1f} eV")
print(f"Margin above it: {margin:.1f} standard uncertainties")
print("all good")
```

Output:

```
Hafnia gap: 5.70 +/- 0.10 eV
Valence offset: 2.75 +/- 0.08 eV
Silicon gap, taken as exact: 1.12 eV
Hafnia conduction edge above Si valence edge: 2.95 eV
Conduction offset: 1.83 eV
Gap variance: 0.0100 eV^2
Valence-offset variance: 0.0064 eV^2
Sum of variances: 0.0164 eV^2
Combined standard uncertainty: 0.1281 eV
Rounded result: 1.83 +/- 0.13 eV
Joint sum, normal errors: mean 1.8300, std 0.1281 eV
Variance share of gap: 61.0 %
Variance share of valence offset: 39.0 %
Uncertainty if gap error is halved: 0.094 eV
Uncertainty if valence error is halved: 0.108 eV
Normal coverage of one standard uncertainty: 68.3 %
Half-width for 95 % normal coverage: 0.251 eV
95 % interval: 1.58 to 2.08 eV
Flat errors, standard uncertainty: 0.0739 eV
Hard limits, extreme error: 0.18 eV
Shared edge-reading error, assumed: 0.05 eV
Resulting correlation of gap and valence offset: 0.313
Uncertainty with shared edge: 0.107 eV
Trial silicon-gap uncertainty: 0.01 eV
Combined uncertainty including it: 0.1285 eV
Exciton reduced mass, rough: 0.3 electron masses
Hafnia permittivity, rough: electronic 4, static 20
Exciton binding, electronic screening: 0.255 eV
Exciton binding, static screening: 0.010 eV
Exciton radius, electronic screening: 0.71 nm
Exciton radius, static screening: 3.53 nm
Film thickness: 3.0 nm; attenuation length: 2.0 nm
Silicon relative permittivity: 11.7
Oxide field, assumed: 0.20 MV/cm
Silicon field from continuity: 0.34 MV/cm
Mean film distance from interface: 1.86 nm
Level shift from film field: 0.037 eV
Level shift from silicon field: 0.068 eV
Apparent valence offset, outward field: 2.644 eV
Total error in valence offset: -0.106 eV
Heating range: 300 to 400 K
Change of C from silicon gap on heating: +0.028 eV
Hafnia gap slope, assumed: -0.3 meV/K
Change of C from hafnia gap on heating: -0.030 eV
Rough barrier wanted against leakage: 1.0 eV
Margin above it: 6.5 standard uncertainties
all good
```
